**Relaxation and even-odd stability of a model quantum film**

Relaxing an $N$-layer film lowers its energy by $G_N=\tfrac12 f\cdot K^{-1}f\ge0$, where $f$ is the force on the layer spacings and $K$ their stiffness matrix. The stability difference $D_N=E_{N+1}+E_{N-1}-2E_N$ changes by minus the second difference of $G_N$, which can have either sign. The program computes shell energies of a free-electron slab from explicit subband sums and adds a harmonic layer stiffness and a mean force $\tau$. It asserts that the Hellmann-Feynman forces agree with finite differences, that the leading oscillation formula agrees with the subband sums within stated tolerances, and that the harmonic results agree with full minimization for the seven-layer example. For that film the rigid $D_7$ is 34.8 meV per pair of surface cells, since $D_N$ counts two cells of the $N$-layer film; full relaxation gives 38.9 meV for $\tau=-0.4$ eV and 26.3 meV for $\tau=+0.4$ eV. A finite barrier with a 4 eV work function lowers the rigid value to 24.2 meV but leaves the direction of both changes the same.

## Check in Python

```python
"""
Result under test: relaxation lowers a film energy by G_N = f.K^-1.f/2 >= 0,
but the stability D_N = E_(N+1)+E_(N-1)-2E_N changes by minus the second
difference of G_N, which may have either sign.
Model: free electrons in a slab of N layers (spacing d, Fermi wavenumber KF).
The shell energy is the slab energy minus its smooth bulk and surface parts.
Added to it: -tau*s + N*k*s^2/2, with s = uniform spacing strain,
tau = mean force (eV per cell), k = stiffness of one layer (eV per cell).
Energies are in eV per surface cell, D_N per pair of cells, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar, minimize, brentq

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
DOS = 1 / (2 * np.pi * H2M)                        # subband DOS, 1/(eV nm^2)
KF, SPACING, AREA = 15.9, 0.285, 0.106
MODULUS_GPA, TAU, TEMP, WORK = 50.0, 0.4, 200.0, 4.0
EF = H2M * KF**2
STIFF = MODULUS_GPA * 1e9 * AREA * SPACING * 1e-27 / sc.e
GL_X, GL_W = np.polynomial.legendre.leggauss(60)


def filled(sheet_density, levels):
    """Chemical potential and occupied levels at zero temperature."""
    counts = np.arange(1, len(levels) + 1)
    trial_mu = (sheet_density / DOS + np.cumsum(levels)) / counts
    m = np.count_nonzero(trial_mu > levels)
    assert m < len(levels) or trial_mu[-1] > levels[-1]
    return trial_mu[m - 1], levels[:m]


def slab_setup(n_layers, strain=0.0, work=None):
    """Electron density per area, levels, smooth energy per area, width."""
    kf = KF * (1 + strain) ** (-1 / 3)
    ef = H2M * kf**2
    density = KF**3 * n_layers * SPACING / (3 * np.pi**2)
    thickness = n_layers * SPACING * (1 + strain)
    if work is None:
        width = thickness + 3 * np.pi / (4 * kf)
        n = np.arange(1, int(kf * width / np.pi) + 7)
        wave = n * np.pi / width
        surface = DOS * ef**2 / 20
    else:
        k0 = np.sqrt(kf**2 + work / H2M)
        q, w = kf * (GL_X + 1) / 2, kf * GL_W / 2
        phase = 2 * np.arcsin(q / k0) - np.pi / 2
        offset = -3 * np.sum(w * q * phase) / kf**3
        width = thickness + offset
        surface = DOS * H2M**2 * 2 * np.sum(
            w * q**3 * (q * offset + phase)) / np.pi
        n_max = min(int(k0 * width / np.pi) + 1,
                    int(kf * width / np.pi) + 7)
        n = np.arange(1, n_max + 1)
        low, high = np.zeros(n_max), np.full(n_max, k0)
        for _ in range(55):
            mid = (low + high) / 2
            below = mid * width + 2 * np.arcsin(mid / k0) < n * np.pi
            low, high = np.where(below, mid, low), np.where(below, high, mid)
        wave = (low + high) / 2
    return density, H2M * wave**2, 0.6 * ef * density + surface, width


def shell(n_layers, strain=0.0, work=None):
    density, levels, smooth, _ = slab_setup(n_layers, strain, work)
    mu, occ = filled(density, levels)
    return AREA * (DOS / 2 * np.sum(mu**2 - occ**2) - smooth)


def shell_force(n_layers):
    """Minus d(shell)/d(strain) at zero strain, by Hellmann-Feynman."""
    density, levels, _, width = slab_setup(n_layers)
    mu, occ = filled(density, levels)
    width_rate = n_layers * SPACING + np.pi / (4 * KF)
    slab_rate = -2 / width * np.sum(DOS * (mu - occ) * occ) * width_rate
    smooth_rate = -0.4 * EF * density - DOS * EF**2 / 15
    return -AREA * (slab_rate - smooth_rate)


def shell_curvature(n_layers, h=1e-4):
    return (shell(n_layers, h) + shell(n_layers, -h)
            - 2 * shell(n_layers)) / h**2


def total(n_layers, strain, tau, work=None):
    return (shell(n_layers, strain, work) - tau * strain
            + n_layers * STIFF * strain**2 / 2)


def relax(n_layers, tau, work=None):
    """Full nonlinear minimum: (energy, strain)."""
    r = minimize_scalar(lambda s: total(n_layers, s, tau, work),
                        bounds=(-0.05, 0.05), method="bounded",
                        options={"xatol": 1e-10})
    assert abs(r.x) < 0.049
    return r.fun, r.x


def second_diff(func, n):
    return func(n - 1) + func(n + 1) - 2 * func(n)


TRIO = (6, 7, 8)
force = {n: shell_force(n) for n in TRIO}
curv = {n: shell_curvature(n) for n in TRIO}
stiff = {n: n * STIFF + curv[n] for n in TRIO}


def gain(n, tau):
    return (tau + force[n]) ** 2 / (2 * stiff[n])


# Two-film even-odd model: numerical minima against the gap formula
for mean_f, alt_f in ((0.3, 0.2), (-0.3, 0.2), (0.0, 0.2)):
    minima = [minimize_scalar(lambda s, f=f: -f * s + 30 * s**2).fun
              for f in (mean_f + alt_f, mean_f - alt_f)]
    assert abs(minima[1] - minima[0] - 2 * mean_f * alt_f / 60) < 1e-9

# Leading oscillation formula against explicit subband sums
harmonics = np.arange(1, 2001)


def leading_shell(n):
    width = n * SPACING + 3 * np.pi / (4 * KF)
    amplitude = AREA * KF**2 * H2M * (np.pi / width)**2 / (2 * np.pi**4)
    wave_sum = np.sum(np.sin(2 * harmonics * KF * width) / harmonics**3)
    return amplitude * wave_sum, amplitude


def leading_error(n):
    value, amplitude = leading_shell(n)
    return abs(shell(n) - value) / amplitude


error_thin = max(leading_error(n) for n in TRIO)
error_thick = max(leading_error(n) for n in range(50, 61))
assert error_thin < 0.10 and error_thick < 0.02

# Forces against finite differences; positive stiffness
for n in TRIO:
    numeric = -(shell(n, 1e-4) - shell(n, -1e-4)) / 2e-4
    assert abs(numeric - force[n]) < 1e-4
    assert stiff[n] > 0


# The harmonic gain must be right up to an error cubic in the force
def harmonic_error(f):
    exact_gain = shell(7) - relax(7, f - force[7])[0]
    return exact_gain - f**2 / (2 * stiff[7])


cubic_ratio = harmonic_error(0.2) / harmonic_error(0.1)
assert 7 < cubic_ratio < 9

# Stability of seven layers: rigid, harmonic and fully relaxed
rigid = second_diff(shell, 7)
harm = {t: rigid - second_diff(lambda n: gain(n, t), 7)
        for t in (-TAU, 0.0, TAU)}
full = {t: second_diff(lambda n: relax(n, t)[0], 7)
        for t in (-TAU, 0.0, TAU)}
assert full[-TAU] > rigid > full[TAU] > 0
for t in (-TAU, TAU):
    assert abs(full[t] - harm[t]) < 0.25 * abs(full[t] - rigid)
    for n in TRIO:
        assert relax(n, t)[0] < shell(n)

# Mean force at which relaxation leaves the stability unchanged
cross_harm = brentq(lambda t: second_diff(lambda n: gain(n, t), 7),
                    -TAU, TAU)
cross_full = brentq(lambda t: second_diff(lambda n: relax(n, t)[0], 7)
                    - rigid, -TAU, TAU, xtol=1e-6)
assert abs(cross_harm - cross_full) < 0.02


# Mean force acting on a single spacing, all spacings free
def local_gain(n, tau):
    vector = np.full(n, force[n] / n)
    vector[0] += tau
    matrix = STIFF * np.eye(n) + curv[n] / n**2 * np.ones((n, n))
    return vector @ np.linalg.solve(matrix, vector) / 2


for n in TRIO:
    extra = local_gain(n, -TAU) - gain(n, -TAU)
    assert abs(extra - TAU**2 * (1 - 1 / n) / (2 * STIFF)) < 1e-9
free = minimize(lambda x: shell(7, np.mean(x)) + TAU * x[0]
                + STIFF * np.sum(x**2) / 2, np.zeros(7))
assert abs(shell(7) - free.fun - local_gain(7, -TAU)) \
    < 0.03 * local_gain(7, -TAU)
local = {t: rigid - second_diff(lambda n: local_gain(n, t), 7)
         for t in (-TAU, TAU)}


# Electronic free energy at finite temperature, rigid films
def thermal_shell(n, temperature):
    density, levels, smooth, _ = slab_setup(n)
    kt = sc.k * temperature / sc.e
    x = np.linspace(-30, 30, 601)
    weight = (x[1] - x[0]) / (4 * np.cosh(x / 2)**2)

    def minus_free(mu):
        room = np.maximum(mu + kt * x[:, None] - levels[None, :], 0)
        omega = -DOS / 2 * np.sum(weight * np.sum(room**2, axis=1))
        return -(omega + mu * density)
    r = minimize_scalar(minus_free, bounds=(EF - 1, EF + 1),
                        method="bounded", options={"xatol": 1e-9})
    return AREA * (-r.fun - smooth)


assert abs(thermal_shell(7, 1.0) - shell(7)) < 1e-6
warm = second_diff(lambda n: thermal_shell(n, TEMP), 7)

# Finite barrier: the high-barrier limit must return the hard wall
assert abs(shell(7, 0.0, 1e5) - shell(7)) < 1e-5
soft_rigid = second_diff(lambda n: shell(n, 0.0, WORK), 7)
soft = {t: second_diff(lambda n: relax(n, t, WORK)[0], 7)
        for t in (-TAU, TAU)}

print(f"Fermi wavenumber {KF} 1/nm; layer spacing {SPACING} nm")
print(f"cell area {AREA} nm^2; elastic modulus {MODULUS_GPA:.0f} GPa")
print(f"Fermi energy {EF:.3f} eV")
print(f"electrons per cell per layer "
      f"{KF**3 * SPACING * AREA / (3 * np.pi**2):.3f}")
print(f"phase advance per layer 2 kF d / pi = {2*KF*SPACING/np.pi:.4f}")
print(f"layer stiffness k = {STIFF:.3f} eV per cell")
print(f"mean force magnitude {TAU} eV per cell per unit strain")
print(f"leading formula error / amplitude: N=6-8 {error_thin:.4f}, "
      f"N=50-60 {error_thick:.4f}")
print("N, shell energy (meV), shell force (eV), shell curvature (eV), K (eV)")
for n in TRIO:
    print(f"{n}  {1e3*shell(n):.3f}  {force[n]:.4f}  {curv[n]:.3f}  "
          f"{stiff[n]:.3f}")
for t in (-TAU, TAU):
    print(f"tau = {t:+.1f} eV: N, harmonic gain (meV), full gain (meV), "
          "full strain (%)")
    for n in TRIO:
        energy, strain = relax(n, t)
        print(f"{n}  {1e3*gain(n, t):.3f}  {1e3*(shell(n)-energy):.3f}  "
              f"{100*strain:.3f}")
print(f"D_7 rigid = {1e3*rigid:.3f} meV per pair of cells")
for t in (-TAU, 0.0, TAU):
    print(f"D_7 relaxed, tau {t:+.1f} eV: harmonic {1e3*harm[t]:.3f}, "
          f"full {1e3*full[t]:.3f} meV; full change "
          f"{100*(full[t]/rigid-1):+.1f} %")
print(f"crossover tau: harmonic {cross_harm:.4f}, full {cross_full:.4f} eV")
print(f"harmonic error ratio when force doubles: {cubic_ratio:.3f}")
print("Scan, full relaxation: N, D rigid, D (tau<0), D (tau>0), all in meV")
for n in range(6, 12):
    row = [second_diff(shell, n)] + [
        second_diff(lambda j: relax(j, t)[0], n) for t in (-TAU, TAU)]
    print(f"{n}  " + "  ".join(f"{1e3*v:.2f}" for v in row))
print("Neglected effects, D_7 in meV per pair of cells:")
for t in (-TAU, TAU):
    print(f"tau {t:+.1f} eV on one spacing only, harmonic: "
          f"{1e3*local[t]:.3f}")
print(f"strain of the loaded spacing, N=7, tau<0: {100*free.x[0]:.2f} %")
print(f"rigid, electrons at {TEMP:.0f} K: {1e3*warm:.3f}")
print(f"thermal energy kT at {TEMP:.0f} K: {1e3*sc.k*TEMP/sc.e:.2f} meV")
print(f"work function {WORK:.1f} eV, rigid: {1e3*soft_rigid:.3f}")
for t in (-TAU, TAU):
    print(f"same barrier, relaxed, tau {t:+.1f} eV: {1e3*soft[t]:.3f}")
print("all good")
```

Printed output:

```
Fermi wavenumber 15.9 1/nm; layer spacing 0.285 nm
cell area 0.106 nm^2; elastic modulus 50 GPa
Fermi energy 9.632 eV
electrons per cell per layer 4.101
phase advance per layer 2 kF d / pi = 2.8848
layer stiffness k = 9.428 eV per cell
mean force magnitude 0.4 eV per cell per unit strain
leading formula error / amplitude: N=6-8 0.0315, N=50-60 0.0095
N, shell energy (meV), shell force (eV), shell curvature (eV), K (eV)
6  6.650  0.4231  -3.078  53.489
7  -10.171  -0.2257  21.281  87.275
8  7.769  0.1949  -12.070  63.352
tau = -0.4 eV: N, harmonic gain (meV), full gain (meV), full strain (%)
6  0.005  0.005  0.043
7  2.243  2.258  -0.724
8  0.332  0.336  -0.329
tau = +0.4 eV: N, harmonic gain (meV), full gain (meV), full strain (%)
6  6.333  6.123  1.465
7  0.174  0.174  0.199
8  2.793  2.717  0.902
D_7 rigid = 34.760 meV per pair of cells
D_7 relaxed, tau -0.4 eV: harmonic 38.909, full 38.936 meV; full change +12.0 %
D_7 relaxed, tau +0.0 eV: harmonic 33.371, full 33.405 meV; full change -3.9 %
D_7 relaxed, tau +0.4 eV: harmonic 25.983, full 26.268 meV; full change -24.4 %
crossover tau: harmonic -0.0888, full -0.0875 eV
harmonic error ratio when force doubles: 7.946
Scan, full relaxation: N, D rigid, D (tau<0), D (tau>0), all in meV
6  -28.65  -42.71  -18.27
7  34.76  38.94  26.27
8  -32.35  -34.43  -28.24
9  26.70  25.93  25.47
10  -20.75  -18.55  -21.89
11  13.48  9.45  15.85
Neglected effects, D_7 in meV per pair of cells:
tau -0.4 eV on one spacing only, harmonic: 38.959
tau +0.4 eV on one spacing only, harmonic: 26.034
strain of the loaded spacing, N=7, tau<0: -4.36 %
rigid, electrons at 200 K: 34.544
thermal energy kT at 200 K: 17.23 meV
work function 4.0 eV, rigid: 24.249
same barrier, relaxed, tau -0.4 eV: 30.757
same barrier, relaxed, tau +0.4 eV: 15.584
all good
```
